# Why 0002 hides edge and 11-20 hides screw dislocations in GaN: verification in Python

```python
"""Result under test: for dislocations along c in GaN, reflection 0002 gives no
diffraction contrast for edge lines and 11-20 gives none for screw lines.
Symbols: b Burgers vector (nm), l unit line direction, g reciprocal vector
(1/nm, no 2 pi), R displacement (nm), xi extinction distance (nm),
s deviation parameter (1/nm), k unit beam direction, nu Poisson ratio.
Elastic fields come from a general anisotropic solver that assumes neither
plane strain nor antiplane strain; images come from the two-beam equations.
"""
import numpy as np
from scipy.integrate import solve_ivp

# rough GaN-like inputs
A_LAT, C_LAT = 0.319, 0.519                      # nm
C11, C12, C13, C33, C44 = 370., 140., 100., 390., 100.   # GPa
THICK, XI, S_DEV = 200.0, 60.0, 0.01             # nm, nm, 1/nm
TILT_DEG = 5.0


def unit(v):
    return np.asarray(v, float) / np.linalg.norm(v)


def elastic_tensor(c11, c12, c13, c33, c44):
    v = np.zeros((6, 6))
    v[0, 0] = v[1, 1] = c11
    v[0, 1] = v[1, 0] = c12
    v[0, 2] = v[2, 0] = v[1, 2] = v[2, 1] = c13
    v[2, 2] = c33
    v[3, 3] = v[4, 4] = c44
    v[5, 5] = (c11 - c12) / 2
    pair = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    full = v[pair[:, :, None, None], pair[None, None, :, :]]
    return full / c33          # overall scale does not affect displacement


def contract(p, q, C):
    return np.einsum('ni,ijkl,nl->njk', p, C, q, optimize=True)


def solve_field(b, l, C):
    """R = (a ln r + F(theta))/(2 pi); find a and the constant traction h."""
    p = unit(np.cross(l, [0.3, 0.5, 0.2]))
    q = np.cross(l, p)
    w = np.arange(180)[:, None] * 2 * np.pi / 180
    m = np.cos(w) * p + np.sin(w) * q
    n = -np.sin(w) * p + np.cos(w) * q
    inv_nn = np.linalg.inv(contract(n, n, C))
    nm, mn, mm = contract(n, m, C), contract(m, n, C), contract(m, m, C)
    top = np.hstack([-(inv_nn @ nm).mean(0), inv_nn.mean(0)])
    low = np.hstack([(mm - mn @ inv_nn @ nm).mean(0), (mn @ inv_nn).mean(0)])
    sol = np.linalg.solve(np.vstack([top, low]), np.r_[b, 0, 0, 0])
    return sol[:3], sol[3:], l, C


def field_slope(field, r, k):
    """Derivative of the vector R along k at points r (N,3)."""
    a, h, l, C = field
    dist = np.linalg.norm(r, axis=1)[:, None]
    m = r / dist
    n = np.cross(l, m)
    rhs = h - contract(n, m, C) @ a
    fprime = np.linalg.solve(contract(n, n, C), rhs[:, :, None])[:, :, 0]
    return ((m @ k)[:, None] * a + (n @ k)[:, None] * fprime) / (2*np.pi*dist)


def closed_field(r, b, l, nu):
    """Isotropic displacement in closed form, angle measured from edge part."""
    be = b - (b @ l) * l
    e1 = unit(be) if np.linalg.norm(be) > 1e-12 else unit(np.cross(l, [.3, .5, .2]))
    x, y = r @ e1, r @ np.cross(l, e1)
    th, rad = np.arctan2(y, x), np.hypot(x, y)
    extra = be*np.sin(2*th) + np.cross(b, l)*(2*(1-2*nu)*np.log(rad)+np.cos(2*th))
    return (b * th + extra / (4 * (1 - nu))) / (2 * np.pi)


# lattice, reciprocal lattice and Burgers vectors
a1 = A_LAT * np.array([1.0, 0, 0])
a2 = A_LAT * np.array([-0.5, np.sqrt(3) / 2, 0])
cvec = np.array([0, 0, C_LAT])
recip = np.linalg.inv(np.array([a1, a2, cvec])).T


def direct(ix):
    return ix[0]*a1 + ix[1]*a2 - ix[2]*(a1 + a2) + ix[3]*cvec


def reflection(ix):
    return ix[0]*recip[0] + ix[1]*recip[1] + ix[3]*recip[2]


edge_ix = [np.array(v) / 3 for v in ([1, 1, -2, 0], [2, -1, -1, 0], [-1, 2, -1, 0])]
screw_ix = [np.array([0, 0, 0, 1.0])]
classes = {'edge': edge_ix, 'screw': screw_ix,
           'mixed': [e + screw_ix[0] for e in edge_ix]}
refl = {'0002': (0, 0, 0, 2), '11-20': (1, 1, -2, 0)}
L_C = np.array([0, 0, 1.0])
for name, group in classes.items():
    for ix in group:
        for hk in list(refl.values()) + [(1, -1, 0, 0)]:
            assert abs(reflection(hk) @ direct(ix) - np.dot(hk, ix)) < 1e-12

# elastic fields: general solver against finite differences of closed form
HEX = elastic_tensor(C11, C12, C13, C33, C44)
NU = C12 / (C11 + C12)
lam, mu, nu_iso = 1.0, 0.8, 1.0 / (2 * 1.8)
ISO = elastic_tensor(lam + 2*mu, lam, lam, lam + 2*mu, mu)
rng = np.random.default_rng(4)


def field_error(b, l, C, nu):
    f, worst = solve_field(b, l, C), 0.0
    for _ in range(12):
        r = rng.normal(size=3)
        r = 3 * unit(r - (r @ l) * l)
        k = rng.normal(size=3)
        k = unit(k - (k @ l) * l)
        d = 1e-4
        fd = (closed_field(r+d*k, b, l, nu) - closed_field(r-d*k, b, l, nu))/(2*d)
        worst = max(worst, np.abs(fd - field_slope(f, r[None], k)[0]).max())
    return worst * 2 * np.pi * 3 / np.linalg.norm(b)


err_iso = field_error(np.array([.2, -.1, .4]), unit([.3, -.4, .8]), ISO, nu_iso)
err_hex = max(field_error(direct(ix), L_C, HEX, NU)
              for group in classes.values() for ix in group)
assert err_iso < 1e-6 and err_hex < 1e-6


# two-beam image calculation
def propagate(beta, dz):
    """Diffracted intensity for local deviation beta (columns, slices)."""
    p0 = np.ones(beta.shape[0], complex)
    pg = np.zeros_like(p0)
    for j in range(beta.shape[1]):
        be = beta[:, j]
        q = np.sqrt(be**2 + 1 / XI**2)
        co, si = np.cos(np.pi*q*dz), 1j * np.sin(np.pi*q*dz) / q
        p0, pg = (co - si*be)*p0 + si/XI*pg, si/XI*p0 + (co + si*be)*pg
        ph = np.exp(1j * np.pi * be * dz)
        p0, pg = p0 * ph, pg * ph
    return np.abs(pg)**2


NZ = 800
DZ = THICK / NZ
depth = (np.arange(NZ) + 0.5) * DZ
perfect = propagate(np.full((1, NZ), S_DEV), DZ)[0]
s_eff = np.sqrt(S_DEV**2 + 1 / XI**2)
assert abs(perfect - (np.sin(np.pi*THICK*s_eff) / (XI*s_eff))**2) < 1e-10
offsets = np.arange(-59.0, 60.0, 2.0)


def image(b, l, g, k, xs=offsets):
    """Line at mid-depth, parallel to foil faces, beam k perpendicular to l."""
    side = np.cross(k, l)
    X, Z = np.meshgrid(xs, depth - THICK / 2, indexing='ij')
    r = X.ravel()[:, None] * side + Z.ravel()[:, None] * k
    slope = field_slope(solve_field(b, l, HEX), r, k) @ g
    return propagate(S_DEV + slope.reshape(X.shape), DZ)


def contrast(b, l, g, k):
    return np.abs(image(b, l, g, k) - perfect).max()


K_BEAM = unit(direct((1, -1, 0, 0)))
G = {name: reflection(hk) for name, hk in refl.items()}
assert all(abs(g @ K_BEAM) < 1e-12 for g in G.values())

# independent check of one column: phase form, closed displacement, ODE solver
b_test, x_test = direct(edge_ix[0]), 8.0
side_test = np.cross(K_BEAM, L_C)


def phase_form(z, y):
    R = closed_field(x_test*side_test + (z - THICK/2)*K_BEAM, b_test, L_C, NU)
    e = np.exp(2j * np.pi * (S_DEV * z + G['11-20'] @ R))
    return [1j*np.pi/XI*y[1]*e, 1j*np.pi/XI*y[0]/e]


ode = solve_ivp(phase_form, (0, THICK), np.array([1, 0], complex),
                rtol=1e-8, atol=1e-10, max_step=1.0)
ode_int = abs(ode.y[1, -1])**2
slice_int = image(b_test, L_C, G['11-20'], K_BEAM, np.array([x_test]))[0]
assert abs(ode_int - slice_int) < 1e-3

# visibility table
table = {}
for name, group in classes.items():
    for rn, g in G.items():
        table[name, rn] = [contrast(direct(ix), L_C, g, K_BEAM) for ix in group]
hidden = [('edge', '0002'), ('screw', '11-20')]
weakest = min(min(v) for key, v in table.items() if key not in hidden)
for key in hidden:
    assert max(table[key]) < 1e-9
assert weakest > 0.05

# g.b = 0 is not enough: prism reflection 1-100, beam along [11-20]
g_pr, b_pr = reflection((1, -1, 0, 0)), direct(edge_ix[0])
residual = contrast(b_pr, L_C, g_pr, unit(b_pr))
assert abs(g_pr @ b_pr) < 1e-12 and residual > 0.02

# neglected effect 1: line tilted from c within the foil plane
ang = np.radians(TILT_DEG)
l_tilt = np.cos(ang) * L_C + np.sin(ang) * unit(b_pr)
tilt_edge = max(contrast(direct(ix), l_tilt, G['0002'], K_BEAM) for ix in edge_ix)
tilt_screw = contrast(cvec, l_tilt, G['11-20'], K_BEAM)
assert tilt_edge > 1e-4 and tilt_screw > 1e-4


# neglected effect 2: end-on screw in plan view, isotropic plate, free faces
def twist(r, z, derivative=False):
    """Relaxation displacement u_theta (nm), or its z derivative."""
    total = 0.0
    for n in range(300):
        za, zb = z + n*THICK, THICK - z + n*THICK
        if derivative:
            fa = (za / np.hypot(r, za) - 1) / r
            fb = -(zb / np.hypot(r, zb) - 1) / r
        else:
            fa, fb = r/(np.hypot(r, za) + za), r/(np.hypot(r, zb) + zb)
        total = total + (-1)**n * (fa - fb)
    return C_LAT / (2 * np.pi) * total


r0, z0, d = 30.0, 50.0, 0.2
u0 = twist(r0, z0)
up, um = twist(r0 + d, z0), twist(r0 - d, z0)
balance = ((up - 2*u0 + um)/d**2 + (up - um)/(2*d*r0) - u0/r0**2
           + (twist(r0, z0 + d) - 2*u0 + twist(r0, z0 - d))/d**2)
assert abs(balance) < 1e-3 * abs(u0) / r0**2
bare = C_LAT / (2 * np.pi * r0)
for face, inward in ((0.0, 1), (THICK, -1)):
    e = 1e-3 * inward
    fd = (-3*twist(r0, face) + 4*twist(r0, face+e) - twist(r0, face+2*e))/(2*e)
    assert abs(fd + bare) < 1e-3 * bare
radii = np.arange(2.0, 61.0, 2.0)
gmag = np.linalg.norm(G['11-20'])
beta_plan = S_DEV + gmag * twist(radii[:, None], depth[None, :], True)
plan_contrast = np.abs(propagate(beta_plan, DZ) - perfect).max()
assert plan_contrast > 0.02

# line counts from two images of one foil area
LENGTH_UM, seen_0002, seen_1120, seen_both = 20.0, 16, 44, 12
area_cm2 = LENGTH_UM * 1e-4 * THICK * 1e-7
counts = {'edge': seen_1120 - seen_both, 'screw': seen_0002 - seen_both,
          'mixed': seen_both}

print(f"lattice a, c = {A_LAT:.3f}, {C_LAT:.3f} nm (rough)")
print(f"C11 C12 C13 C33 C44 = {C11:.0f} {C12:.0f} {C13:.0f} {C33:.0f} {C44:.0f} GPa (rough)")
print(f"effective Poisson ratio C12/(C11+C12) = {NU:.4f}")
print(f"foil thickness = {THICK:.0f} nm, extinction distance = {XI:.0f} nm")
print(f"deviation s = {S_DEV:.3f} 1/nm, s*xi = {S_DEV*XI:.2f}")
for rn, g in G.items():
    print(f"|g| for {rn} = {np.linalg.norm(g):.4f} 1/nm")
for name, group in classes.items():
    print(f"|b| {name} = {np.linalg.norm(direct(group[0])):.4f} nm")
print(f"relative field error, isotropic, general line = {err_iso:.1e}")
print(f"relative field error, hexagonal, c line = {err_hex:.1e}")
print(f"perfect-crystal diffracted intensity = {perfect:.4f} (incident = 1)")
print(f"edge column at 8 nm: slices {slice_int:.5f}, ODE {ode_int:.5f}")
print("peak contrast = max |I - I_perfect|, incident = 1, columns to 59 nm")
print("variants in order: a-part 1/3[11-20], 1/3[2-1-10], 1/3[-12-10]")
for (name, rn), vals in table.items():
    gb = [abs(G[rn] @ direct(ix)) for ix in classes[name]]
    print(f"{name:5s} {rn:5s} |g.b| = " + " ".join(f"{v:.0f}" for v in gb)
          + "; contrast = " + " ".join(f"{v:.3f}" if v > 1e-9 else "<1e-9" for v in vals))
print(f"1-100, b=1/3[11-20]: |g.b| = {abs(g_pr @ b_pr):.3f}, "
      f"|g.(b x l)| = {abs(g_pr @ np.cross(b_pr, L_C)):.3f}")
print(f"1-100 residual peak contrast = {residual:.3f}")
print(f"line tilt = {TILT_DEG:.0f} degrees from c, towards [11-20]")
print(f"tilted edge in 0002, largest contrast = {tilt_edge:.4f}")
print(f"tilted screw in 11-20, contrast = {tilt_screw:.4f}")
print(f"plan-view screw: |g| b/(2 pi) = {gmag*C_LAT/(2*np.pi):.3f} cycles")
print(f"plan-view screw in 11-20, contrast = {plan_contrast:.3f}")
print(f"counted foil length = {LENGTH_UM:.0f} um, area = {area_cm2:.1e} cm^2")
print(f"lines seen: 0002 {seen_0002}, 11-20 {seen_1120}, both {seen_both}")
for name, num in counts.items():
    print(f"{name}: {num} lines, density = {num/area_cm2:.2e} cm^-2, "
          f"counting error = {100/np.sqrt(num):.0f} %")
total = sum(counts.values())
print(f"total: {total} lines, density = {total/area_cm2:.2e} cm^-2")
print(f"mean spacing along foil = {LENGTH_UM*1000/total:.0f} nm")
print("verified")
```

Printed output:

```
lattice a, c = 0.319, 0.519 nm (rough)
C11 C12 C13 C33 C44 = 370 140 100 390 100 GPa (rough)
effective Poisson ratio C12/(C11+C12) = 0.2745
foil thickness = 200 nm, extinction distance = 60 nm
deviation s = 0.010 1/nm, s*xi = 0.60
|g| for 0002 = 3.8536 1/nm
|g| for 11-20 = 6.2696 1/nm
|b| edge = 0.3190 nm
|b| screw = 0.5190 nm
|b| mixed = 0.6092 nm
relative field error, isotropic, general line = 3.7e-10
relative field error, hexagonal, c line = 9.6e-10
perfect-crystal diffracted intensity = 0.0884 (incident = 1)
edge column at 8 nm: slices 0.52225, ODE 0.52220
peak contrast = max |I - I_perfect|, incident = 1, columns to 59 nm
variants in order: a-part 1/3[11-20], 1/3[2-1-10], 1/3[-12-10]
edge  0002  |g.b| = 0 0 0; contrast = <1e-9 <1e-9 <1e-9
edge  11-20 |g.b| = 2 1 1; contrast = 0.860 0.837 0.837
screw 0002  |g.b| = 2; contrast = 0.790
screw 11-20 |g.b| = 0; contrast = <1e-9
mixed 0002  |g.b| = 2 2 2; contrast = 0.790 0.790 0.790
mixed 11-20 |g.b| = 2 1 1; contrast = 0.860 0.837 0.837
1-100, b=1/3[11-20]: |g.b| = 0.000, |g.(b x l)| = 1.155
1-100 residual peak contrast = 0.275
line tilt = 5 degrees from c, towards [11-20]
tilted edge in 0002, largest contrast = 0.0090
tilted screw in 11-20, contrast = 0.0223
plan-view screw: |g| b/(2 pi) = 0.518 cycles
plan-view screw in 11-20, contrast = 0.878
counted foil length = 20 um, area = 4.0e-08 cm^2
lines seen: 0002 16, 11-20 44, both 12
edge: 32 lines, density = 8.00e+08 cm^-2, counting error = 18 %
screw: 4 lines, density = 1.00e+08 cm^-2, counting error = 50 %
mixed: 12 lines, density = 3.00e+08 cm^-2, counting error = 29 %
total: 48 lines, density = 1.20e+09 cm^-2
mean spacing along foil = 417 nm
verified
```
